**Noise figure of shunt and feedback input matching**

A shunt resistor equal to the source resistance `RS` gives a noise factor F of at least 2 at 290 K, while feedback around a noiseless inverting gain −A gives the same input resistance with F = 1 + 1/(1+A). For the transistor stages, `gm` is the transconductance, `r_load` the drain load, `rf` the feedback resistor and `gamma` the channel noise factor. The program sums the noise of every element with a nodal solver, which it first checks against Nyquist's theorem on a passive RC network. It then asserts the formulas for noise factor, input resistance, gain and port noise temperature over varied parameters. For a 120 mS transistor with a 100 ohm load, the output shows 4.35 dB with the shunt resistor and 1.30 dB with feedback. The feedback port emits noise as a 63.5 K resistor would, and the feedback stage itself reaches F = 2 when `gm` falls to 61.6 mS. With the listed device effects added at 1 GHz and `gamma` = 1, the noise figures become 4.59 dB and 1.69 dB.

## Verification by program

```python
"""Noise of two resistive input matches for an inverting amplifier.

Result under test: a shunt resistor equal to the source resistance RS gives a
noise factor F >= 2 at room temperature, whereas a feedback resistor
RF = (1+A)*RS around a noiseless gain -A gives the same input resistance
with F = 1 + 1/(1+A).  The transistor versions are tested too.
Symbols: gm transconductance, r_load drain load, gamma channel noise factor
(current density 4 k T0 gamma gm), rn amplifier noise resistance, T0 = 290 K.
All current noise densities below are divided by 4 k T0, so a resistor at T0
has density 1/R.  Node 0 is ground, 1 the input, 2 the output.
"""
import numpy as np
from scipy.constants import k, e
from scipy.optimize import brentq

T0 = 290.0
RS = 50.0


def impedance(branches, controlled, nodes):
    """Nodal impedance matrix, with a zero row and column for ground."""
    y = np.zeros((nodes + 1, nodes + 1), complex)
    for a, b, adm, _ in branches:
        y[a, a] += adm
        y[b, b] += adm
        y[a, b] -= adm
        y[b, a] -= adm
    for drain, gate, gm, _ in controlled:
        y[drain, gate] += gm
    z = np.zeros_like(y)
    z[1:, 1:] = np.linalg.inv(y[1:, 1:])
    return z


def noise_terms(circuit, out):
    """Voltage noise at node out from each element, in ohm."""
    branches, controlled, nodes = circuit
    z = impedance(branches, controlled, nodes)
    terms = [s * abs(z[out, a] - z[out, b])**2 for a, b, _, s in branches]
    terms += [s * abs(z[out, d])**2 for d, _, _, s in controlled]
    return np.array(terms)


def noise_factor(circuit, extra=0.0):
    """The first branch is the signal source; extra is output noise in ohm."""
    terms = noise_terms(circuit, 2)
    return (terms.sum() + extra) / terms[0]


def port(circuit):
    """Input impedance and emitted noise temperature without the source."""
    branches, controlled, nodes = circuit
    bare = (branches[1:], controlled, nodes)
    zin = impedance(*bare)[1, 1]
    return zin, T0 * noise_terms(bare, 1).sum() / zin.real


def reflection(circuit):
    zin = port(circuit)[0]
    return abs((zin - RS) / (zin + RS))


def gain(circuit):
    z = impedance(*circuit)
    return (z[2, 1] / z[1, 1]).real


def db(factor):
    return 10 * np.log10(factor)


def ideal(kind, r_match, a, rn, temp=T0):
    """Voltage amplifier -a with nearly zero output impedance."""
    g, gout = 1 / r_match, 1e5
    far_node = 2 if kind == "feedback" else 0
    branches = [(1, 0, 1 / RS, 1 / RS), (1, far_node, g, g * temp / T0),
                (2, 0, gout, 0.0)]
    return branches, [(2, 1, a * gout, (a * gout)**2 * rn)], 2


def stage(kind, r_match, gm, r_load, gamma, freq=0.0, cgs=0.0, cgd=0.0,
          cds=0.0, rg=0.0, gds=0.0, leak=0.0, t_hot=T0, flicker=0.0):
    """Common-source transistor stage; optional arguments add real effects."""
    s = 2j * np.pi * freq
    gate = 3 if rg else 1
    branches = [(1, 0, 1 / RS, 1 / RS)]
    if kind == "feedback":
        branches.append((1, 2, 1 / r_match, t_hot / T0 / r_match))
    if kind == "shunt":
        branches.append((1, 0, 1 / r_match, 1 / r_match))
    branches += [(2, 0, 1 / r_load, t_hot / T0 / r_load),
                 (2, 0, gds + s * cds, 0.0),
                 (gate, 0, s * cgs, e * leak / (2 * k * T0)),
                 (gate, 2, s * cgd, 0.0)]
    if rg:
        branches.append((1, 3, 1 / rg, 1 / rg))
    channel = (2, gate, gm, gamma * gm * (1 + flicker))
    return branches, [channel], 3 if rg else 2


def matched_rf(gm, r_load):
    return RS + r_load * (gm * RS - 1)


def f_feedback(gm, r_load, gamma, rf):
    gs, gf, gl = 1 / RS, 1 / rf, 1 / r_load
    return (1 + gf / gs * ((gm + gs) / (gm - gf))**2
            + (gamma * gm + gl) / gs * ((gs + gf) / (gm - gf))**2)


def f_shunt(gm, r_load, gamma):
    return 2 + 4 * (gamma * gm + 1 / r_load) / (RS * gm**2)


def port_temperature(gm, r_load, gamma):
    loop = 1 + gm * r_load
    return T0 * (1 / loop + gamma * gm * r_load**2 / (RS * loop**2))


# The solver must reproduce Nyquist's theorem for a passive RC network.
passive = ([(1, 0, 1 / RS, 1 / RS), (1, 2, 1 / 70, 1 / 70),
            (2, 0, 1 / 30 + 0.02j, 1 / 30), (1, 0, 0.007j, 0.0)], [], 2)
assert abs(port(passive)[1] - T0) < 1e-8

# Ideal amplifier, including amplifier noise and a cooled shunt resistor.
for a in (2.0, 10.0, 40.0):
    for rn in (0.0, 8.0):
        rf = (1 + a) * RS
        fb = ideal("feedback", rf, a, rn)
        predicted = 1 + 1 / (1 + a) + rn / RS * ((2 + a) / (1 + a))**2
        assert abs(noise_factor(fb) - predicted) < 1e-6
        assert abs(port(fb)[0] - RS) < 1e-3
        grounded = ideal("shunt", rf, a, rn)
        assert abs(noise_factor(fb) - noise_factor(grounded)) < 1e-6
        assert abs(port(grounded)[0] - rf) < 1e-6
        for temp in (77.0, T0):
            sh = ideal("shunt", RS, a, rn, temp)
            assert abs(noise_factor(sh) - 1 - temp / T0 - 4 * rn / RS) < 1e-6

# Transistor formulas over varied parameters.
rng = np.random.default_rng(4)
for _ in range(100):
    gm_t = rng.uniform(0.04, 0.3)
    rl_t = rng.uniform(30, 1000)
    ga_t = rng.uniform(0.5, 2.0)
    rf_t = matched_rf(gm_t, rl_t)
    fb = stage("feedback", rf_t, gm_t, rl_t, ga_t)
    sh = stage("shunt", RS, gm_t, rl_t, ga_t)
    assert abs(port(fb)[0] - RS) < 1e-7
    assert abs(port(fb)[1] - port_temperature(gm_t, rl_t, ga_t)) < 1e-6
    assert abs(noise_factor(fb) - f_feedback(gm_t, rl_t, ga_t, rf_t)) < 1e-8
    assert abs(noise_factor(sh) - f_shunt(gm_t, rl_t, ga_t)) < 1e-8
    a_t = (gm_t - 1 / rf_t) / (1 / rl_t + 1 / rf_t)
    assert abs(gain(fb) + a_t) < 1e-7 * (1 + a_t)
    # An unmatched feedback resistor tests the general expressions.
    rf_u = 1.7 * rf_t
    fu = stage("feedback", rf_u, gm_t, rl_t, ga_t)
    rin_u = (rf_u + rl_t) / (1 + gm_t * rl_t)
    assert abs(port(fu)[0] - rin_u) < 1e-7
    assert abs(noise_factor(fu) - f_feedback(gm_t, rl_t, ga_t, rf_u)) < 1e-8

# Worked example: rough values for a gallium nitride HEMT.
width_mm, gm_per_mm, gamma, r_load = 0.4, 0.300, 1.0, 100.0
gm = width_mm * gm_per_mm
rf = matched_rf(gm, r_load)
args = (gm, r_load, gamma)
feedback = stage("feedback", rf, *args)
shunt = stage("shunt", RS, *args)
unmatched = stage("open", None, *args)
nf_fb, nf_sh, nf_open = [db(noise_factor(c))
                         for c in (feedback, shunt, unmatched)]
assert nf_fb < 3 < nf_sh
rn_stage = (gamma * gm + 1 / r_load) / gm**2
assert abs(noise_factor(unmatched) - 1 - rn_stage / RS) < 1e-10
large = 1e7
f_limit = 1 + gamma / (gm * RS)
assert abs(noise_factor(stage("feedback", matched_rf(gm, large), gm,
                              large, gamma)) - f_limit) < 1e-4


def excess(gm_trial):
    trial = stage("feedback", matched_rf(gm_trial, r_load),
                  gm_trial, r_load, gamma)
    return noise_factor(trial) - 2


gm_limit = brentq(excess, 0.04, gm)
assert excess(0.9 * gm_limit) > 0 > excess(1.1 * gm_limit)

a_fb = -gain(feedback)
ideal_fb = noise_factor(ideal("feedback", (1 + a_fb) * RS, a_fb, 0.0))
ideal_sh = noise_factor(ideal("shunt", RS, a_fb, 0.0))
print(f"source resistance: {RS:.0f} ohm; reference: {T0:.0f} K")
print(f"gate width: {width_mm:.1f} mm; gm/width: {1e3*gm_per_mm:.0f} mS/mm")
print(f"gm: {1e3*gm:.0f} mS; gm*RS: {gm*RS:.1f}; gamma: {gamma:.1f}")
print(f"drain load: {r_load:.0f} ohm; feedback resistor: {rf:.0f} ohm")
print(f"gate-to-drain gain, feedback: {gain(feedback):.2f}")
print(f"gate-to-drain gain, shunt: {gain(shunt):.2f}")
print(f"input resistance, feedback: {port(feedback)[0].real:.2f} ohm")
print(f"input resistance, shunt: {port(shunt)[0].real:.2f} ohm")
print(f"ideal amplifier, shunt: F {ideal_sh:.4f}, NF {db(ideal_sh):.2f} dB")
print(f"ideal amplifier, feedback: F {ideal_fb:.4f}, NF {db(ideal_fb):.2f} dB")
print(f"noise resistance of transistor and load: {rn_stage:.2f} ohm")
for name, circuit in (("shunt", shunt), ("feedback", feedback)):
    t = noise_terms(circuit, 2)
    t = t / t[0]
    print(f"{name} parts of F: matching resistor {t[1]:.4f}, "
          f"load {t[2]:.4f}, channel {t[-1]:.4f}")
for name, circuit, nf in (("no matching resistor", unmatched, nf_open),
                          ("shunt", shunt, nf_sh),
                          ("feedback", feedback, nf_fb)):
    f = noise_factor(circuit)
    print(f"{name}: F {f:.4f}, NF {nf:.2f} dB, added {T0*(f-1):.1f} K")
print(f"NF rise from matching, shunt: {nf_sh-nf_open:.2f} dB")
print(f"NF rise from matching, feedback: {nf_fb-nf_open:.2f} dB")
print(f"NF advantage of feedback: {nf_sh-nf_fb:.2f} dB")
print(f"port noise temperature, shunt: {port(shunt)[1]:.1f} K")
print(f"port noise temperature, feedback: {port(feedback)[1]:.1f} K")
print(f"large-load limit: F {f_limit:.4f}, NF {db(f_limit):.2f} dB")
print(f"gm where feedback F = 2: {1e3*gm_limit:.1f} mS")
print(f"feedback resistor there: {matched_rf(gm_limit, r_load):.0f} ohm")

# Size neglected effects one at a time, then together.
freq, corner, next_noise = 1e9, 10e6, 1e-9
caps = dict(freq=freq, cgs=0.40e-12, cgd=0.04e-12, cds=0.08e-12)
gate_r, out_g = dict(rg=1.0), dict(gds=2e-3)
leakage, warm = dict(leak=4e-6), dict(t_hot=350.0)
low_freq = dict(flicker=corner / freq)
extra = next_noise**2 / (4 * k * T0)
print(f"frequency: {freq/1e9:.0f} GHz; Cgs {caps['cgs']*1e12:.2f}, "
      f"Cgd {caps['cgd']*1e12:.2f}, Cds {caps['cds']*1e12:.2f} pF")
effects = (("capacitances", caps),
           (f"gate resistance {gate_r['rg']:.0f} ohm", gate_r),
           (f"output conductance {1e3*out_g['gds']:.0f} mS", out_g),
           (f"gate leakage {1e6*leakage['leak']:.0f} uA", leakage),
           (f"feedback and load at {warm['t_hot']:.0f} K", warm),
           (f"1/f corner {corner/1e6:.0f} MHz", low_freq))
everything = {}
for name, change in effects:
    everything.update(change)
    nf = db(noise_factor(stage("feedback", rf, *args, **change)))
    print(f"feedback NF with {name}: {nf:.3f} dB")
print(f"feedback NF with next stage {next_noise*1e9:.0f} nV/sqrt(Hz): "
      f"{db(noise_factor(feedback, extra)):.3f} dB")
double = stage("feedback", rf, gm, r_load, 2 * gamma)
print(f"feedback NF with gamma {2*gamma:.0f}: {db(noise_factor(double)):.2f} dB")

conductive = stage("feedback", rf, *args, **out_g)
assert abs(noise_factor(conductive) - noise_factor(feedback)) < 1e-10
assert abs(port(conductive)[0] - RS) > 1
print(f"input resistance with output conductance: "
      f"{port(conductive)[0].real:.1f} ohm")
full_fb = stage("feedback", rf, *args, **everything)
full_sh = stage("shunt", RS, *args, **everything)
nf_full_fb = db(noise_factor(full_fb, extra))
nf_full_sh = db(noise_factor(full_sh, extra))
assert nf_full_fb < 3 < nf_full_sh
print(f"all effects at gamma {gamma:.0f}, feedback NF: {nf_full_fb:.2f} dB")
print(f"all effects at gamma {gamma:.0f}, shunt NF: {nf_full_sh:.2f} dB")
for name, circuit in (("feedback", full_fb), ("shunt", full_sh)):
    print(f"all effects, {name} input reflection: "
          f"{20*np.log10(reflection(circuit)):.1f} dB")


def reflection_excess(f_hz):
    trial_caps = dict(caps, freq=f_hz)
    circuit = stage("feedback", rf, *args, **trial_caps)
    return reflection(circuit) - 10**(-10 / 20)


f_edge = brentq(reflection_excess, 1e8, 1e10)
print(f"capacitance-only -10 dB reflection frequency: {f_edge/1e9:.2f} GHz")
drain_current, drain_voltage = 0.080, 10.0
print(f"bias: {1e3*drain_current:.0f} mA at {drain_voltage:.0f} V drain-source")
print(f"load voltage drop: {drain_current*r_load:.1f} V")
print(f"transistor dissipation: {drain_current*drain_voltage:.2f} W")
print(f"load dissipation: {drain_current**2*r_load:.2f} W")
print("done: every assertion held")
```

It prints:

```
source resistance: 50 ohm; reference: 290 K
gate width: 0.4 mm; gm/width: 300 mS/mm
gm: 120 mS; gm*RS: 6.0; gamma: 1.0
drain load: 100 ohm; feedback resistor: 550 ohm
gate-to-drain gain, feedback: -10.00
gate-to-drain gain, shunt: -12.00
input resistance, feedback: 50.00 ohm
input resistance, shunt: 50.00 ohm
ideal amplifier, shunt: F 2.0000, NF 3.01 dB
ideal amplifier, feedback: F 1.0909, NF 0.38 dB
noise resistance of transistor and load: 9.03 ohm
shunt parts of F: matching resistor 1.0000, load 0.0556, channel 0.6667
feedback parts of F: matching resistor 0.1276, load 0.0170, channel 0.2045
no matching resistor: F 1.1806, NF 0.72 dB, added 52.4 K
shunt: F 2.7222, NF 4.35 dB, added 499.4 K
feedback: F 1.3491, NF 1.30 dB, added 101.2 K
NF rise from matching, shunt: 3.63 dB
NF rise from matching, feedback: 0.58 dB
NF advantage of feedback: 3.05 dB
port noise temperature, shunt: 290.0 K
port noise temperature, feedback: 63.5 K
large-load limit: F 1.1667, NF 0.67 dB
gm where feedback F = 2: 61.6 mS
feedback resistor there: 258 ohm
frequency: 1 GHz; Cgs 0.40, Cgd 0.04, Cds 0.08 pF
feedback NF with capacitances: 1.312 dB
feedback NF with gate resistance 1 ohm: 1.379 dB
feedback NF with output conductance 2 mS: 1.300 dB
feedback NF with gate leakage 4 uA: 1.313 dB
feedback NF with feedback and load at 350 K: 1.396 dB
feedback NF with 1/f corner 10 MHz: 1.307 dB
feedback NF with next stage 1 nV/sqrt(Hz): 1.458 dB
feedback NF with gamma 2: 1.91 dB
input resistance with output conductance: 57.6 ohm
all effects at gamma 1, feedback NF: 1.69 dB
all effects at gamma 1, shunt NF: 4.59 dB
all effects, feedback input reflection: -18.1 dB
all effects, shunt input reflection: -17.7 dB
capacitance-only -10 dB reflection frequency: 3.39 GHz
bias: 80 mA at 10 V drain-source
load voltage drop: 8.0 V
transistor dissipation: 0.80 W
load dissipation: 0.64 W
done: every assertion held
```
